Conventions

I work with L atoms, five orthonormal d orbitals on each, N d electrons per atom (0 < N < 10), zero temperature and collinear spins σ = ±1. The on-site level ε is the same on every atom and is my zero of energy. The hopping matrix T is real, symmetric and independent of spin. Its 5 × 5 block T_ij couples atoms i and j, and T_ii = 0. The moment of atom i is the pure number m_i = N_i↑ − N_i↓; with a spin g factor of 2 it stands for m_i Bohr magnetons (μB). Energies U are per atom. FM means ferromagnetic and AFM antiferromagnetic.

Problem 1. A stationary form of the Stoner energy

The electrons are described by two density matrices ρ_σ, with eigenvalues between 0 and 1 and traces that add up to NL. Their elements between orbitals on different atoms are the bond orders. I define the Stoner bond-order model by

L U = Σ_σ Tr(T ρ_σ) − (Iₛ/4) Σ_i m_i²,   (1)

where Iₛ > 0 is the Stoner parameter. The first term is the bond energy, a sum of hopping integrals times bond orders, and the second is the exchange energy. Reduce the minimisation of (1) to a one-electron problem, and find a rule for comparing two kinds of magnetic order.

Solution. I give each atom an auxiliary splitting Δ_i and complete the square:

−Δ_i m_i/2 + Δ_i²/(4Iₛ) = −Iₛ m_i²/4 + (Δ_i − Iₛ m_i)²/(4Iₛ).

The minimum of the left side over Δ_i is the exchange energy of atom i. I can therefore put the left side into (1) and minimise over both the ρ_σ and the Δ_i, in either order. At fixed Δ_i the terms that contain the density matrices are Σ_σ Tr(H_σ ρ_σ), where H_σ is T plus the on-site levels

ε_iσ = ε − σΔ_i/2.   (2)

This sum is least when the lowest NL levels of H↑ and H↓ are filled up to a common Fermi level. With U_band for the sum of the occupied levels per atom,

U = U_band + (1/L) Σ_i Δ_i²/(4Iₛ).   (3)

The Hellmann–Feynman theorem gives ∂(L U_band)/∂Δ_i = −m_i/2, so (3) is stationary at Δ_i = Iₛ m_i. If all moments have the same size m, the levels are then ε ∓ Iₛm/2 and

U = U_band + Iₛm²/4.

The last term is positive because U_band contains −Iₛm²/2, which is twice the exchange energy.

By a pattern P I mean a choice of signs s_i = ±1, with Δ_i = s_i Δ and Δ ≥ 0. The energy of the pattern is the minimum over Δ of U_P(Δ) = U_band + Δ²/(4Iₛ). At equal Δ the second term is the same for all patterns, so the difference

D(Δ) = U_FM(Δ) − U_P(Δ)

is a difference of band energies. Suppose D < 0 for every Δ > 0, and let P have its minimum at Δ_P. Then

min U_FM ≤ U_FM(Δ_P) ≤ U_P(Δ_P),

and the second inequality is strict if Δ_P > 0. For D > 0 the roles are exchanged. My comparison rule is thus that a sign of D which holds at every splitting also orders the relaxed energies.

Problem 2. When a rectangular d band magnetises

Let the density of states of T be 5/W per atom and spin between −W/2 and W/2, and zero outside. Find the condition for ferromagnetism, the moment, the energy gained and the function U_FM(Δ).

Solution. If one spin holds n electrons per atom, its band is filled up to −W/2 + Wn/5. Integrating 5E/W from the band bottom to that energy gives the bond energy −Wn(5 − n)/10. I add the two spins, with n = (N ± m)/2, and include the exchange energy:

U = U₀ + (W/20 − Iₛ/4) m²,   U₀ = −W N(10 − N)/20.   (4)

Here U₀ is the nonmagnetic energy. A moment lowers the energy when the bracket is negative, that is, for

Iₛ > W/5.   (5)

The energy then keeps falling with m until one spin band is empty or full. The moment saturates at h = min(N, 10 − N), the splitting is Δ = Iₛh, and

U_FM − U₀ = −(Iₛ − W/5) h²/4.   (6)

At an arbitrary splitting, U_band − U₀ is the minimum of Wm²/20 − Δm/2 over 0 ≤ m ≤ h. The minimum lies at m = 5Δ/W, with the value −5Δ²/(4W), until this m reaches h; after that it stays at m = h. With κ = (5/W − 1/Iₛ)/4, equation (3) becomes

U_FM(Δ) − U₀ = −κΔ²   for Δ ≤ Wh/5,
U_FM(Δ) − U₀ = (Δ − Iₛh)²/(4Iₛ) − (Iₛ − W/5) h²/4   for Δ ≥ Wh/5.   (7)

Under condition (5) the minimum of (7) is at Δ = Iₛh and reproduces (6). Two further properties follow. Dropping the restriction m ≤ h cannot raise a minimum, so U_FM(Δ) − U₀ ≥ −κΔ² at every Δ. And the second line of (7) is positive beyond

Δ₁ = Iₛh [1 + √(1 − W/(5Iₛ))].   (8)

Problem 3. The first moment that tells two patterns apart

Define the spin-averaged moments of the spectrum by

μ_p = (1/2) Σ_σ ⟨H_σ^p⟩,   ⟨A⟩ = Tr A/(5L),

and write μ_p⁰ = ⟨T^p⟩ for the moments of the hopping alone. Find μ₁ to μ₄ for any pattern on any lattice. Then specialise to a bipartite lattice, one whose bonds all join two different sublattices.

Solution. Let S be the diagonal matrix with s_i on the five orbitals of atom i, and put δ = Δ/2. Then H_σ = T − σδS and S² = 1. The average over σ removes all terms odd in δ, and ⟨T⟩ = 0 because T_ii = 0. For the first three moments this leaves

μ₁ = 0,
μ₂ = μ₂⁰ + δ²,
μ₃ = μ₃⁰ + 3δ²⟨T⟩ = μ₃⁰.   (9)

None of them depends on the signs s_i.

In the fourth power there are six orderings of two factors T and two factors S. In four of them (TTSS, TSST, SSTT, STTS) the two S are neighbours under the cyclic trace, and each gives ⟨T²⟩. The other two each give ⟨STST⟩. Hence

μ₄ = μ₄⁰ + 4δ²μ₂⁰ + 2δ²⟨STST⟩ + δ⁴.

The term ⟨STST⟩ counts paths that sample the level on atom i, hop to j, sample the level there and hop back. If w_ij is the sum of the squares of the elements of T_ij, then

Tr(STST) = Σ_ij s_i s_j w_ij,   Tr(T²) = Σ_ij w_ij.

I define f as the fraction of Σ_ij w_ij that belongs to bonds with antiparallel moments. Parallel bonds count with a plus sign and antiparallel bonds with a minus sign, so ⟨STST⟩ = (1 − 2f) μ₂⁰. In terms of Δ,

μ₄(P) = μ₄⁰ + (3/2 − f) Δ²μ₂⁰ + Δ⁴/16.

The ferromagnet has f = 0, and so at equal splitting

μ₄(FM) − μ₄(P) = f Δ²μ₂⁰.   (10)

On a bipartite lattice the AFM pattern has opposite signs on the two sublattices. Every bond is antiparallel, f = 1, and

μ₄(FM) − μ₄(AFM) = Δ²μ₂⁰.   (11)

The two spin-averaged spectra thus agree through the third moment and first differ in the fourth. The second moment on the right is that of the hopping alone, without the δ² of (9).

Problem 4. Half filling and the band ends on a bipartite lattice

Without truncating any moment expansion, decide between FM and AFM on a bipartite lattice at N = 5 and in the limits N → 0 and N → 10. For the rectangular band, find the fillings at which D changes sign at small Δ.

Solution. Let λ run over the eigenvalues of T, and let S belong to the AFM pattern. Each hop changes sublattice, so STS = −T. The spectrum of T is therefore symmetric about zero, and so is the FM spectrum λ ∓ δ.

For the AFM the same relation gives ST + TS = 0, so the cross terms in H_σ² cancel:

H_σ² = T² + δ².

It also gives S H↑ S = −H↓. The AFM spectrum, taken over both spins, is thus symmetric and consists of the levels ±√(λ² + δ²).

At N = 5 the lower half of a symmetric spectrum is filled, and U_band is −5 times the mean of |E| over all levels. For the FM the two spins contribute (|λ − δ| + |λ + δ|)/2 = max(|λ|, δ) to that mean, and for the AFM they contribute √(λ² + δ²). Since

√(λ² + δ²) > max(|λ|, δ)

whenever λ and δ are both nonzero, D > 0 at every Δ > 0. By the comparison rule of Problem 1, at half filling the relaxed AFM is never above the relaxed FM, and it is lower whenever the FM has its minimum at Δ > 0.

As N → 0 the band energy per electron tends to the lowest level. If λ_max is the largest eigenvalue of T, that level is −(λ_max + δ) for the FM and −√(λ_max² + δ²) for the AFM. The FM level is the lower one, so at any given Δ > 0 I have D < 0 for small enough N. A symmetric spectrum has U_band(10 − N) = U_band(N), which carries this conclusion over to N → 10.

For the rectangular band I put y = |N − 5|/5, with 0 < y < 1. For N < 5 the occupied AFM levels are the negative ones with |λ| between yW/2 and W/2. Therefore

U_band(AFM) = −(10/W) ∫ √(λ² + δ²) dλ,   from yW/2 to W/2,

and by symmetry the same formula holds for N > 5. Expanding the root as λ + δ²/(2λ) gives, to second order in Δ,

U_band(AFM) = U₀ − [5Δ²/(4W)] ln(1/y).

The FM band energy from Problem 2 is U₀ − 5Δ²/(4W). To this order

D = [5Δ²/(4W)] [ln(1/y) − 1].   (12)

The sign changes at y = exp(−1). At small splitting the AFM is lower for 3.16 < N < 6.84, and the FM is lower outside this interval.

Problem 5. From the fourth moment to the energy

Turn (10) into an energy difference on any lattice, with two premises. First, the spin-averaged density of states is represented by a semi-ellipse times a polynomial of fourth degree that reproduces μ₁ to μ₄. Second, the band energy is taken to first order in the departure from the semi-ellipse.

Solution. I put b = 2√μ₂ and x = E/b. By (9), b is the same for all patterns at equal Δ. For |x| ≤ 1 I write the density of states, normalised to one, as

n(E) dE = (2/π) √(1 − x²) Σ_k c_k p_k(x) dx,   k = 0, …, 4.

The p_k are the Chebyshev polynomials of the second kind, p_k(cos θ) = sin[(k + 1)θ]/sin θ:

p₀ = 1,  p₁ = 2x,  p₂ = 4x² − 1,  p₃ = 8x³ − 4x,  p₄ = 16x⁴ − 12x² + 1.

They are orthonormal with the weight (2/π)√(1 − x²), so c_k is the mean of p_k over the spectrum. Inserting the moments gives

c₀ = 1,  c₁ = c₂ = 0,  c₃ = μ₃/μ₂^(3/2),  c₄ = μ₄/μ₂² − 2.

The coefficient c₃ is common to all patterns, so its first-order contribution cancels in D. The patterns differ in c₄, and (10) gives

c₄(FM) − c₄(P) = f Δ²μ₂⁰/μ₂².   (13)

I now set E = −b cos θ and write the Fermi level of the semi-ellipse as E_F = −b cos φ. The semi-ellipse carries the weight (2/π) sin²θ dθ, and there are ten states per atom, so

N = (10/π)(φ − sin φ cos φ).   (14)

As φ goes from 0 to π, N rises monotonically from 0 to 10. The angle is fixed by the filling and does not depend on Δ.

Next I add a small change n₁(E) to the density at fixed N. It adds 10∫n₁ dE electrons below E_F, and the Fermi level shifts so as to remove the same number at the energy E_F. The first-order change of the band energy is therefore 10∫(E − E_F) n₁ dE, integrated up to E_F. The fourth term of the series has n₁ dE = c₄ (2/π) sin θ sin 5θ dθ, and it contributes 10 b c₄ χ(φ), with the response function

χ(φ) = (2/π) ∫ (cos φ − cos θ) sin θ sin 5θ dθ,   from 0 to φ.

To evaluate it I differentiate with respect to φ and use sin θ sin 5θ = (cos 4θ − cos 6θ)/2:

dχ/dφ = −(2/π) sin φ [(sin 4φ)/8 − (sin 6φ)/12].

Integrating from χ(0) = 0 gives

χ = −[sin 3φ − sin 5φ + (2/7) sin 7φ]/(24π).

When I expand the multiple angles in powers of sin φ, the first and third powers cancel and the bracket becomes 16 sin⁵φ − (128/7) sin⁷φ. Thus

χ(φ) = [2/(21π)] sin⁵φ (1 − 8 cos²φ).   (15)

Multiplying (13) by 10bχ, I obtain the fourth-moment rule

D = U_FM − U_P = 20 f Δ² μ₂⁰ χ(φ)/μ₂^(3/2),   μ₂ = μ₂⁰ + Δ²/4.   (16)

For f > 0 and Δ > 0 every factor other than χ is positive. The sign of D is then set by the filling and is the same at every splitting, as the comparison rule requires. The function χ changes sign at cos φ = ±1/√8, and (14) converts these two angles into

N₋ = 2.80,   N₊ = 7.20.

Between these fillings χ > 0, and the spectrum with the smaller fourth moment has the lower energy. The favoured pattern is the one with the largest f, which on a bipartite lattice is the AFM. For N < N₋ or N > N₊, χ < 0 and the FM, which has the largest fourth moment, is favoured. Under the two premises, and at equal splitting Δ > 0, the AFM is lower near half filling and the FM towards the band ends, in the same sequence as in Problem 4.

Problem 6. Close-packed lattices

Take the fcc lattice and the hcp lattice with ideal axial ratio, with two-centre hopping between nearest neighbours. Find f for moments that alternate from one (001) plane to the next in fcc and from one basal plane to the next in hcp. Express (16) as a coupling per bond.

Solution. Both lattices contain triangles of nearest neighbours. Three signs cannot all differ from one another, so neither lattice is bipartite, and I need (10) in place of (11).

With its axis along the bond, the block T_ij is diagonal. It holds the ddσ integral V₀ once, the ddπ integral V₁ twice and the ddδ integral V₂ twice. Rotating the bond is an orthogonal transformation of the orbitals, which leaves the sum of the squared elements unchanged. Each of the twelve bonds of an atom therefore has the same weight,

w = V₀² + 2V₁² + 2V₂²,

and μ₂⁰ = 12w/5 in both lattices. The fraction f reduces to the number of antiparallel neighbours divided by twelve.

In fcc with cube edge a, the neighbours lie at (a/2)(±1, ±1, 0), (a/2)(±1, 0, ±1) and (a/2)(0, ±1, ±1). The first four are in the atom's own (001) plane and the other eight in the two adjacent planes, so f = 2/3. In hcp six neighbours lie in the atom's own basal plane, three above it and three below, so f = 1/2. The fourth-moment differences are

fcc:  μ₄(FM) − μ₄(P) = (2/3) Δ²μ₂⁰,
hcp:  μ₄(FM) − μ₄(P) = (1/2) Δ²μ₂⁰.

In both layered patterns all atoms are equivalent up to a reversal of spin, so a single Δ can satisfy the stationarity condition on every atom.

There are six bonds per atom, of which 6f are antiparallel. If I assign each bond the energy −J s_i s_j, each antiparallel bond costs 2J, and U_P − U_FM = 12fJ. This has the same dependence on f as (16), so at fixed Δ the two agree for every pattern when

J = −D/(12f) = −(5/3) Δ² μ₂⁰ χ(φ)/μ₂^(3/2).   (17)

The triangles reduce the size of D through f. Within the premises of Problem 5 they leave its sign, and the fillings N₋ and N₊, unchanged.

Problem 7. Models of hcp Co and fcc Ni

I describe both metals by the lattices of Problem 6. I take the FM energy from the rectangular band, equation (7), and the energy of any other pattern as U_P = U_FM − D, with D from (16). The second moment of the hopping is that of the rectangle, μ₂⁰ = W²/12.

For both I assume Iₛ = 1.0 eV. For hcp Co I assume W = 4.5 eV and N = 8.3. For fcc Ni I assume W = 4.0 eV and a band more than half full, and I fix N from the compiled spin moment of 0.57 μB per atom (listed by Ekholm, 2018), which I assign wholly to the d band. The results belong to these two models.

Decide whether each model magnetises and which order it prefers. Find the energy of the layered pattern at the FM splitting and after its splitting has relaxed.

Solution. The threshold W/5 is 0.90 eV for Co and 0.80 eV for Ni. The assumed Iₛ exceeds both, so by (5) both models magnetise and saturate at m = h = 10 − N. The Co model has a moment of 1.7 μB per atom. For Ni the moment is the input, and it fixes N = 9.43.

The splitting Δ = Iₛh and the energy (6) are

Co:  Δ = 1.70 eV,  U_FM − U₀ = −72.2 meV,
Ni:  Δ = 0.570 eV,  U_FM − U₀ = −16.2 meV.

At these splittings the second moments (9) and the fourth-moment differences (10) from the layered patterns are

Co:  μ₂⁰ = 1.69 eV²,  μ₂ = 2.41 eV²,  μ₄(FM) − μ₄(P) = 2.44 eV⁴,
Ni:  μ₂⁰ = 1.33 eV²,  μ₂ = 1.41 eV²,  μ₄(FM) − μ₄(P) = 0.289 eV⁴.

I solve (14) for the Fermi angle, in radians, and evaluate (15), (16) and (17):

Co:  φ = 2.15,  χ = −0.0174,  D = −226 meV,  J = 37.7 meV,
Ni:  φ = 2.48,  χ = −0.0107,  D = −36.7 meV,  J = 4.59 meV.

Both fillings lie above N₊ = 7.20, so χ is negative and J is positive. Since D is then negative for every f > 0 and every Δ > 0, the comparison rule places the FM below every other pattern with splittings of equal size, the two layered ones included.

In both models |D| exceeds the energy gained on magnetising. At the FM splitting the layered pattern thus lies above the nonmagnetic state and can lower its energy by changing Δ. To find its minimum I use the two properties of (7) noted in Problem 2.

For Δ > Δ₁, both U_FM − U₀ and −D are positive, so U_P > U₀. For 0 < Δ ≤ Δ₁, I note from (16) that −D/Δ² falls as Δ grows, because μ₂ grows. It is therefore at least as large as its value g at Δ₁. Together with U_FM − U₀ ≥ −κΔ², this gives

U_P(Δ) − U₀ ≥ (g − κ) Δ².

With Δ₁ from (8) the numbers are

Co:  Δ₁ = 2.24 eV,  g = 0.0582 eV⁻¹,  κ = 0.0278 eV⁻¹,
Ni:  Δ₁ = 0.825 eV,  g = 0.103 eV⁻¹,  κ = 0.0625 eV⁻¹.

In both cases g > κ, so U_P > U₀ at every Δ > 0, and the layered pattern relaxes to Δ = 0, where it has no moment. Both models are saturated ferromagnets: the hcp Co model lies 72.2 meV per atom below its relaxed layered state, and the fcc Ni model lies 16.2 meV per atom below its own.